# Kinetic nucleation theorems for a supersaturated metal vapour

Two slopes of the nucleation rate $J$ tell an engineer what the critical cluster in a vapour looks like. The slope against supersaturation counts its atoms, and the slope against temperature gives its excess energy. The problems below derive both slopes from cluster kinetics and then use them on a model wiring-metal vapour.

**Conventions.** A cluster of $n$ atoms is an $n$-mer, and its concentration is $f_n$. The rate $J$ counts clusters passing a given size per unit volume and time. Energies are per atom or per cluster, $k_B$ is Boltzmann's constant, and $\ln$ of a quantity with a unit means the logarithm of its numerical value in a fixed unit.

**Premises.**

- Clusters grow and shrink by single atoms.
- The vapour is ideal, and a carrier gas keeps all clusters at the temperature $T$.
- The monomer concentration is held at $c_1 = S N_1$, where $N_1(T)$ is its value in saturated vapour. This defines the supersaturation $S$.
- The growth coefficients $b_n$ and the evaporation rates $a_n$ depend on $T$ but not on $S$.

## Problem 1: From rate equations to one sum

An $n$-mer captures atoms at the rate $b_n c_1$, and an $(n+1)$-mer loses atoms at the rate $a_{n+1}$. Clusters that reach size $M+1$ are removed, so $f_{M+1}=0$. Find the steady rate $J$.

### Solution

The net flux from size $n$ to size $n+1$ is

$$J_n = b_n c_1 f_n - a_{n+1} f_{n+1}, \qquad f_1=c_1 .$$

For $2\le n\le M$ the balance is $df_n/dt = J_{n-1}-J_n$. In the steady state this vanishes, so all fluxes equal one value $J$.

The evaporation rates can be replaced by equilibrium concentrations. Let $N_n(T)$ be the concentration of $n$-mers in equilibrium with saturated vapour. There each forward step is balanced by its reverse:

$$b_n N_1 N_n = a_{n+1}N_{n+1}.$$

Because $a_{n+1}$ does not depend on $S$, this relation can be inserted into the flux at any $S$. With $c_1=SN_1$,

$$J = b_n S N_1 f_n - \frac{b_n N_1 N_n}{N_{n+1}}\, f_{n+1}.$$

Division by $b_nN_1N_nS^{n+1}$ turns the right side into a difference of neighbouring terms:

$$\frac{J}{b_nN_1N_nS^{n+1}} = \frac{f_n}{N_nS^n}-\frac{f_{n+1}}{N_{n+1}S^{n+1}} .$$

Now sum from $n=1$ to $M$. The inner terms cancel. The first term is $c_1/(N_1S)=1$, and the last is zero because $f_{M+1}=0$. Therefore

$$\boxed{J=\Big[\sum_{n=1}^{M}R_n\Big]^{-1},\qquad R_n=\frac{1}{b_nN_1N_nS^{n+1}}}$$

This is the Becker–Döring sum. It has the form of resistors in series: $R_n$ is the resistance of the step from $n$ to $n+1$, and the driving difference is 1.

## Problem 2: The slope against supersaturation

Find $(\partial\ln J/\partial\ln S)_T$ at fixed $M$. Then find how this slope itself changes with $S$.

### Solution

At fixed $T$, the factors $b_n$, $N_1$ and $N_n$ are constants. The supersaturation enters through the power $S^{-(n+1)}$, so

$$\frac{\partial R_n}{\partial\ln S}=-(n+1)R_n .$$

Since $\ln J=-\ln\sum_n R_n$,

$$\Big(\frac{\partial\ln J}{\partial\ln S}\Big)_T=\frac{\sum_n (n+1)R_n}{\sum_n R_n}.$$

Define weights by each step's share of the total resistance, and use them for averages:

$$w_n=\frac{R_n}{\sum_m R_m},\qquad \langle g\rangle=\sum_{n=1}^M w_n g_n .$$

The first theorem follows:

$$\boxed{\Big(\frac{\partial\ln J}{\partial\ln S}\Big)_T=\langle n\rangle+1}$$

No formula for $b_n$ or $N_n$ was used, so the result does not depend on a cluster model. The mean is taken over resistances, not over the cluster population. It is the size at which growth is held up.

For the second question, differentiate the mean. The weights obey $\partial w_n/\partial\ln S=-(n-\langle n\rangle)w_n$, which gives

$$\frac{\partial\langle n\rangle}{\partial\ln S}=-\big(\langle n^2\rangle-\langle n\rangle^2\big)=-\sigma_n^2 .$$

The right side cannot be positive, so the slope does not rise with $S$. A plot of $\ln J$ against $\ln S$ is therefore concave, and its curvature measures the width of the bottleneck.

This also says how to read two data points. By the mean value theorem, the secant between $S_1$ and $S_2$ equals $\langle n\rangle+1$ at some $S$ between them.

## Problem 3: From the mean size to the critical size

Define the formation work $W_n$ by

$$\frac{N_nS^n}{N_1S}=e^{-W_n/k_BT},$$

so that $W_1=0$. The critical size $n^*$ is the maximum of $W_n$, with $n$ treated as continuous. How is $\langle n\rangle$ related to $n^*$? Apply the answer to droplets with $N_n=N_1\exp[-\theta(n^{2/3}-1)]$ and $b_n\propto n^{2/3}$, where $\theta$ depends on $T$ alone.

### Solution

With the definition of $W_n$ the resistance becomes

$$R_n=\frac{e^{W_n/k_BT}}{b_nN_1^2S^2}.$$

The exponential has its peak at $n^*$. Let $x=n-n^*$ and expand to third order in the work and to first order in $\ln b_n$:

$$\ln R_n = \text{const}-\frac{x^2}{2\sigma^2}+\frac{q\,x^3}{6}-r\,x .$$

The coefficients, with derivatives at $n^*$, are

$$\frac1{\sigma^2}=-\frac{W''}{k_BT},\qquad q=\frac{W'''}{k_BT},\qquad r=\frac{b'}{b}.$$

Replace the sum by an integral over all $x$ and keep first order in $q$ and $r$. The Gaussian moments $\langle x^2\rangle=\sigma^2$ and $\langle x^4\rangle=3\sigma^4$ give

$$\langle n\rangle-n^*=\tfrac12 q\sigma^4-r\sigma^2 .$$

For a symmetric peak and constant $b_n$ both terms vanish. Then $\langle n\rangle=n^*$, and the slope is $n^*+1$.

For the droplets,

$$\frac{W_n}{k_BT}=\theta\,(n^{2/3}-1)-(n-1)\ln S .$$

Setting the first derivative to zero gives the critical size:

$$n^*=\Big(\frac{2\theta}{3\ln S}\Big)^3 .$$

The remaining coefficients are

$$\frac1{\sigma^2}=\frac{2\theta}{9}\,n^{*-4/3},\qquad q=\frac{8\theta}{27}\,n^{*-7/3},\qquad r=\frac{2}{3n^*}.$$

Each of the two corrections then has the magnitude $3n^{*1/3}/\theta$, and they enter with opposite signs. The skew of the barrier moves the mean up, and the larger capture area of larger droplets moves it down by the same amount. To this order, droplets obey

$$\Big(\frac{\partial\ln J}{\partial\ln S}\Big)_T= n^*+1 .$$

## Problem 4: The slope against temperature

Find $(\partial\ln J/\partial T)_S$. Take $b_n=g_n\sqrt T$ with $g_n$ independent of $T$, as for gas-kinetic capture on a fixed area. Treat the clusters as an ideal mixture, and set the volume per atom of the bulk liquid to zero.

### Solution

At fixed $S$, differentiating the sum gives

$$\Big(\frac{\partial\ln J}{\partial T}\Big)_S=\Big\langle\frac{d\ln b_n}{dT}+\frac{d\ln N_1}{dT}+\frac{d\ln N_n}{dT}\Big\rangle .$$

There are three terms to evaluate.

**Capture.** From $b_n\propto\sqrt T$,

$$\frac{d\ln b_n}{dT}=\frac{1}{2T}=\frac{k_BT/2}{k_BT^2}.$$

**Saturated monomers.** Let $p_s$ be the saturation pressure of the monomers and $L$ the latent heat per atom. The Clausius–Clapeyron equation for an ideal vapour and zero liquid volume is $d\ln p_s/dT=L/k_BT^2$. Since $N_1=p_s/k_BT$,

$$\frac{d\ln N_1}{dT}=\frac{L-k_BT}{k_BT^2}.$$

**Saturated clusters.** In an ideal mixture an $n$-mer has chemical potential $n\mu_s$, so

$$N_n=\frac{Z_n}{V}\,e^{n\mu_s/k_BT},$$

where $Z_n$ is the partition function of one $n$-mer in the volume $V$. Two relations give the derivative. The internal energy of the cluster, including its translation, is $U_n=k_BT^2\,\partial\ln Z_n/\partial T$. For the bulk liquid with zero volume per atom, $d(\mu_s/k_BT)/dT=-u/k_BT^2$, where $u$ is its internal energy per atom. Hence

$$\frac{d\ln N_n}{dT}=\frac{E_x(n)}{k_BT^2},\qquad E_x(n)=U_n-nu .$$

$E_x(n)$ is the excess internal energy: the energy of the cluster minus that of the same number of atoms in the bulk liquid.

Adding the three terms gives the second theorem:

$$\boxed{\Big(\frac{\partial\ln J}{\partial T}\Big)_S=\frac{L-\tfrac12k_BT+\langle E_x\rangle}{k_BT^2}}$$

The term $-\tfrac12k_BT$ is the sum of $-k_BT$ from the monomer density and $+\tfrac12k_BT$ from the capture speed. If $b_n$ were independent of temperature, the numerator would be $L-k_BT+\langle E_x\rangle$.

The case $n=1$ checks the bookkeeping. A monatomic vapour atom with translational energy alone has $U_1=\tfrac32k_BT$ and enthalpy $\tfrac52k_BT$. Then $L=\tfrac52k_BT-u$, and $E_x(1)=\tfrac32k_BT-u=L-k_BT$. This agrees with the derivative of $\ln N_1$.

If $E_x(n)$ is linear in $n$ across the peak of $w_n$ and $\langle n\rangle=n^*$, then $\langle E_x\rangle=E_x(n^*)$, the excess energy of the critical cluster.

## Problem 5: Heating at fixed vapour pressure

In a chamber the monomer pressure $p_1$ may be the fixed quantity instead of $S$. Find $(\partial\ln J/\partial T)_{p_1}$.

### Solution

Since $S=p_1/p_s(T)$,

$$\Big(\frac{\partial\ln S}{\partial T}\Big)_{p_1}=-\frac{L}{k_BT^2}.$$

The chain rule joins the two theorems:

$$\Big(\frac{\partial\ln J}{\partial T}\Big)_{p_1}=\Big(\frac{\partial\ln J}{\partial T}\Big)_S-\big(\langle n\rangle+1\big)\frac{L}{k_BT^2}.$$

One $L$ cancels:

$$\boxed{\Big(\frac{\partial\ln J}{\partial T}\Big)_{p_1}=\frac{\langle E_x\rangle-\tfrac12k_BT-\langle n\rangle L}{k_BT^2}}$$

The sign depends on a competition. The excess energy favours nucleation on heating, while the loss of supersaturation costs one latent heat for each atom of the mean cluster.

## Problem 6: Both theorems in a model metal vapour

A model wiring-metal vapour has the atomic mass of copper, 63.546 amu, and is held at $T_0=$ 1500 K and $S=$ 25. Its other parameters are assumed:

- saturation pressure 1 Pa at $T_0$
- constant latent heat $L=$ 3.3 eV
- atomic radius in the droplet 0.145 nm
- surface tension $\gamma=\gamma_0-\gamma_1(T-T_0)$, with $\gamma_0=$ 1.2 J/m² and $\gamma_1=$ 0.0002 J/(m² K)

The clusters are the droplets of Problem 3 with $\theta=\gamma s_1/k_BT$, where $s_1$ is the surface area of a sphere of one atomic radius. Every atom that strikes a droplet sticks, and the droplet's own motion is left out:

$$b_n=s_1n^{2/3}\sqrt{\frac{k_BT}{2\pi m}} .$$

Compute $J$ from the sum with $M=$ 150, and compare its slopes with the theorems.

### Solution

**Critical size.** The area is $s_1=$ 0.264 nm², so $\theta=$ 15.3 at $T_0$. The formula of Problem 3 gives $n^*=$ 31.88. The resistance-weighted mean from the sum is $\langle n\rangle=$ 31.87, with standard deviation 5.45. The two sizes differ by less than one percent, although the peak is several atoms wide.

**Rate.** The sum gives $J=$ 466 cm⁻³ s⁻¹.

**Excess energy.** With $s_1$ independent of temperature, the droplet form of $N_n$ gives

$$E_x(n)=k_BT^2\frac{d\ln N_n}{dT}=L-k_BT+s_1\,(n^{2/3}-1)\Big(\gamma-T\frac{d\gamma}{dT}\Big).$$

The last bracket is the surface internal energy per area. At $T_0$ it equals $\gamma_0+\gamma_1T_0=$ 1.50 J/m². The weighted mean is $\langle E_x\rangle=$ 25.5 eV, and the critical droplet has $E_x(n^*)=$ 25.6 eV.

**Slopes.** The direct values below come from central differences of $\ln J$, with a step of 0.0001 in $\ln S$ or in $T/T_0$.

- Against $\ln S$ at fixed $T$: direct 32.875, theorem 32.875.
- Against $T$ at fixed $S$: direct 0.1481 K⁻¹, theorem 0.1481 K⁻¹.
- Against $T$ at fixed $p_1$: direct −0.4114 K⁻¹, theorem −0.4114 K⁻¹.

In this model, heating raises the rate at fixed supersaturation and lowers it at fixed pressure.

## Problem 7: Reading a critical cluster from rate data

Four made-up rate readings are given for a vapour of the same kind. The assumed latent heat of Problem 6 is kept, but no cluster model is used at first.

At $T_0=$ 1500 K:

- $S=$ 23: $J=$ 40 cm⁻³ s⁻¹
- $S=$ 27: $J=$ 8000 cm⁻³ s⁻¹

At $S=$ 25:

- $T=$ 1490 K: $J=$ 150 cm⁻³ s⁻¹
- $T=$ 1510 K: $J=$ 3200 cm⁻³ s⁻¹

(a) Find the mean cluster size. (b) Find its excess energy. (c) Find the cooling at fixed monomer pressure that raises the rate tenfold. (d) What surface tension do the data imply if the clusters are droplets with the atomic radius of Problem 6?

### Solution

**(a) Size.** The secant against $\ln S$ is

$$\frac{\ln(J_b/J_a)}{\ln(S_2/S_1)}=\langle n\rangle+1,$$

where $J_a$ and $J_b$ are the first two readings. Its value is 33.0, so $\langle n\rangle=$ 32.0. By Problem 2 this is the mean size at some supersaturation between the two readings.

**(b) Excess energy.** Since $d(1/T)=-dT/T^2$, the second theorem can be written

$$-k_B\Big(\frac{\partial\ln J}{\partial(1/T)}\Big)_S=L-\tfrac12k_BT+\langle E_x\rangle\equiv Q .$$

The readings $J_c$ and $J_d$ at $T_1$ and $T_2$ give

$$Q=\frac{k_B\ln(J_d/J_c)}{1/T_1-1/T_2},$$

which is 29.7 eV. This is the value at some temperature between the readings. Subtracting $L$ and adding $\tfrac12k_BT_0$ gives $\langle E_x\rangle=$ 26.4 eV. The term $\tfrac12k_BT$ changes by 0.862 meV across the whole interval, so the choice of $T_0$ in it does not affect the figures shown.

The secants can be tested on the model of Problem 6. Over the same intervals, its secants agree with its slopes at $T_0$ and $S=$ 25 within one percent. The next two parts take the measured secants as slopes at that point.

**(c) Cooling at fixed pressure.** Problem 5 gives

$$\Big(\frac{\partial\ln J}{\partial T}\Big)_{p_1}=\frac{Q-(\langle n\rangle+1)L}{k_BT_0^2},$$

which is −0.409 K⁻¹. The rate rises on cooling, because the loss of $(\langle n\rangle+1)L$ outweighs $Q$. With this slope held constant, a tenfold rise needs a cooling of

$$\Delta T=\frac{\ln 10}{\big|(\partial\ln J/\partial T)_{p_1}\big|},$$

which is 5.62 K.

**(d) Droplet reading.** Set $n^*=\langle n\rangle$ and solve the critical-size formula for the surface tension:

$$\gamma=\frac{3k_BT_0\ln S}{2s_1}\,n^{*1/3}.$$

The result is 1.20 J/m². With $E_x(n^*)=\langle E_x\rangle$, the excess energy gives the surface internal energy:

$$\gamma-T\frac{d\gamma}{dT}=\frac{\langle E_x\rangle-L+k_BT_0}{s_1\,(n^{*2/3}-1)},$$

which is 1.55 J/m². It exceeds $\gamma$, so the surface tension falls with temperature, with slope $d\gamma/dT=$ −2.33 × 10⁻⁴ J/(m² K).

Parts (a) and (b) rest on the kinetic premises and, for the energy, on $L$ and the $\sqrt T$ law of capture. Part (d) adds the droplet model, so its surface tension is a parameter of that model. The cluster size and excess energy remain as found if the droplet picture is replaced by another.